**Elastic strain of a misfitting sphere in an isotropic matrix**

For a coherent sphere of radius a in a concentric matrix with free outer radius b, the program tests e_el = −k e0[1 − (a/b)³], with k = 2(1 − 2ν)/[3(1 − ν)]. Here e_el is the normal elastic strain inside the sphere, e0 the misfit relative to the matrix lattice, and ν the common Poisson ratio. The independent calculation minimises the elastic energy with radial finite elements, without using the closed-form displacement. Assertions compare the interior and exterior strains, the total energy and its interior fraction for four Poisson ratios and three matrix sizes. Further assertions cover the interface pressure and the elastic strain of the worked example. For e0 = 7.16 percent and ν = 0.31, the output gives an elastic strain of −2.629 percent in an infinite matrix. The largest scaled deviation in the comparison over all cases is 4.2 × 10⁻⁶. Referred to the inclusion's own free lattice, the same deformation is −2.453 percent. The difference is of second order in the misfit, which linear theory does not control.

## Numerical verification

```python
"""
Result under test: a sphere with isotropic misfit e0 in a matrix of the same
isotropic elastic constants has the uniform normal elastic strain
    e_el = -k*e0*(1 - (a/b)**3),   k = 2(1-2nu)/(3(1-nu)),
where a = inclusion radius, b = radius of the free outer surface of the matrix
(b -> infinity: e_el = -k*e0), nu = Poisson ratio.
Elastic strain = total strain - misfit; total strain refers to the matrix lattice.
Units: a = 1, shear modulus mu = 1.
The independent road is direct minimisation of the elastic energy with
piecewise linear radial finite elements.
"""
import numpy as np
from scipy.linalg import solveh_banded


def k_factor(nu):
    return 2 * (1 - 2 * nu) / (3 * (1 - nu))


def bulk_modulus(nu):
    return 2 * (1 + nu) / (3 * (1 - 2 * nu))


def minimise_energy(nu, e0, b, n_in=50, n_out=4000):
    """Minimise the elastic energy; return strains and energies."""
    lam = 2 * nu / (1 - 2 * nu)
    nodes = np.concatenate([np.linspace(0, 1, n_in + 1),
                            np.geomspace(1, b, n_out + 1)[1:]])
    h = np.diff(nodes)
    n_el = len(h)
    misfit = np.where(np.arange(n_el) < n_in, e0, 0.0)
    diag = np.zeros(n_el + 1)
    off = np.zeros(n_el)
    load = np.zeros(n_el + 1)
    points, weights = np.polynomial.legendre.leggauss(4)
    for x, wt in zip(points, weights):
        s = (1 + x) / 2
        r = nodes[:-1] + s * h
        vol = wt * h / 2 * r**2
        radial = (-1 / h, 1 / h)
        hoop = ((1 - s) / r, s / r)
        trace = [radial[i] + 2 * hoop[i] for i in range(2)]

        def stiff(i, j):
            return vol * (lam * trace[i] * trace[j]
                          + 2 * (radial[i] * radial[j] + 2 * hoop[i] * hoop[j]))

        diag[:-1] += stiff(0, 0)
        diag[1:] += stiff(1, 1)
        off += stiff(0, 1)
        load[:-1] += vol * (3 * lam + 2) * misfit * trace[0]
        load[1:] += vol * (3 * lam + 2) * misfit * trace[1]
    # The centre does not move, so its degree of freedom is removed.
    band = np.zeros((2, n_el))
    band[1] = diag[1:]
    band[0, 1:] = off[1:]
    u = np.concatenate([[0.0], solveh_banded(band, load[1:])])

    e_r = np.diff(u) / h
    energy = np.zeros(n_el)
    for x, wt in zip(points, weights):
        s = (1 + x) / 2
        r = nodes[:-1] + s * h
        e_t = ((1 - s) * u[:-1] + s * u[1:]) / r
        er_el, et_el = e_r - misfit, e_t - misfit
        density = lam / 2 * (er_el + 2 * et_el)**2 + er_el**2 + 2 * et_el**2
        energy += 3 * wt * h / 2 * r**2 * density   # per inclusion volume
    r_mid = (nodes[:-1] + nodes[1:]) / 2
    e_t_mid = (u[:-1] + u[1:]) / 2 / r_mid
    return {"r_out": r_mid[n_in:],
            "er_in": e_r[:n_in], "et_in": e_t_mid[:n_in],
            "er_out": e_r[n_in:], "et_out": e_t_mid[n_in:],
            "E_in": energy[:n_in].sum(), "E_total": energy.sum(),
            "lam": lam}


e0 = 0.0716
nu = 0.31
b_large = 200.0

# Finite and nearly infinite matrices, several Poisson ratios.
worst = 0.0
for nu_test in (0.0, 0.2, nu, 0.45):
    for b in (1.5, 3.0, b_large):
        fem = minimise_energy(nu_test, e0, b)
        k = k_factor(nu_test)
        q = b**-3
        elastic = -k * e0 * (1 - q)
        A, B = k * e0 * q, (1 - k) * e0
        r = fem["r_out"]
        errors = [
            np.max(np.abs(fem["er_in"] - e0 - elastic)) / e0,
            np.max(np.abs(fem["et_in"] - e0 - elastic)) / e0,
            np.max(np.abs(fem["er_out"] - (A - 2 * B / r**3))) / e0,
            np.max(np.abs(fem["et_out"] - (A + B / r**3))) / e0,
            abs(fem["E_in"] / fem["E_total"] - k * (1 - q)),
            abs(fem["E_total"] / (2 * (1 + nu_test) / (1 - nu_test)
                                  * e0**2 * (1 - q)) - 1),
        ]
        worst = max(worst, max(errors))
# Linear elements have relative errors of order (mesh step / r)**2 ~ 1e-6.
assert worst < 2e-5, worst

# Worked example, infinite matrix.
k = k_factor(nu)
elastic = -k * e0
total = e0 + elastic
pressure = 4 * (1 + nu) / (3 * (1 - nu)) * e0
energy = 2 * (1 + nu) / (1 - nu) * e0**2
fem = minimise_energy(nu, e0, b_large)
fem_elastic = fem["er_in"].mean() - e0
# Pressure from the matrix side of the interface, by Hooke's law.
er1, et1, r1 = fem["er_out"][0], fem["et_out"][0], fem["r_out"][0]
fem_pressure = -(fem["lam"] * (er1 + 2 * et1) + 2 * er1)
assert abs(fem_pressure * r1**3 / pressure - 1) < 5e-5
assert abs(fem_elastic / elastic - 1) < 2e-5
assert abs(100 * elastic + 2.6) < 0.05
own_lattice = (1 + total) / (1 + e0) - 1

print(f"misfit e0: {100*e0:.2f} percent")
print(f"Poisson ratio nu: {nu:.2f} (dimensionless)")
print(f"bulk modulus K: {bulk_modulus(nu):.4f} mu")
print(f"factor k: {k:.5f} (dimensionless)")
print(f"factor 1-k: {1-k:.5f} (dimensionless)")
print(f"total normal strain inside: {100*total:.3f} percent")
print(f"elastic normal strain inside: {100*elastic:.3f} percent")
print(f"same, finite elements, b/a={b_large:.0f}: {100*fem_elastic:.3f} percent")
print(f"elastic volume strain inside: {300*elastic:.3f} percent")
print(f"radial strain just outside: {-200*total:.3f} percent")
print(f"hoop strain just outside: {100*total:.3f} percent")
print(f"pressure inside: {pressure:.4f} mu")
print(f"elastic energy per inclusion volume: {energy:.5f} mu")
print(f"fraction of energy inside: {100*k:.2f} percent")
for ratio in (1.5, 3.0, 10.0):
    value = 100 * elastic * (1 - ratio**-3)
    print(f"elastic strain for free surface at b/a={ratio:.1f}: {value:.3f} percent")
for nu_alt in (0.25, 0.35):
    print(f"elastic strain for nu={nu_alt:.2f}: {-100*k_factor(nu_alt)*e0:.3f} percent")
print(f"elastic strain referred to own lattice: {100*own_lattice:.3f} percent")
print(f"largest scaled finite-element deviation: {worst:.1e} (dimensionless)")
print("all assertions hold")
```

Running it gives:

```
misfit e0: 7.16 percent
Poisson ratio nu: 0.31 (dimensionless)
bulk modulus K: 2.2982 mu
factor k: 0.36715 (dimensionless)
factor 1-k: 0.63285 (dimensionless)
total normal strain inside: 4.531 percent
elastic normal strain inside: -2.629 percent
same, finite elements, b/a=200: -2.629 percent
elastic volume strain inside: -7.886 percent
radial strain just outside: -9.062 percent
hoop strain just outside: 4.531 percent
pressure inside: 0.1812 mu
elastic energy per inclusion volume: 0.01947 mu
fraction of energy inside: 36.71 percent
elastic strain for free surface at b/a=1.5: -1.850 percent
elastic strain for free surface at b/a=3.0: -2.531 percent
elastic strain for free surface at b/a=10.0: -2.626 percent
elastic strain for nu=0.25: -3.182 percent
elastic strain for nu=0.35: -2.203 percent
elastic strain referred to own lattice: -2.453 percent
largest scaled finite-element deviation: 4.2e-06 (dimensionless)
all assertions hold
```
